\section*{Interface Resistance as an Equivalent GaN Thickness, with First Corrections}

\section{Result}

An interface of thermal resistance $R$ impedes steady one-dimensional heat flow as much as a layer of conductivity $k$ and thickness
\begin{equation}
L_0=Rk .
\label{eq:main}
\end{equation}
For $R=20\ \mathrm{m^2\,K/GW}$ and GaN with $k=150\ \mathrm{W/(m\,K)}$,
\begin{equation}
L_0=(20\times10^{-9})(150)\ \mathrm{m}=3.0\times10^{-6}\ \mathrm{m}=3.0\ \mu\mathrm{m}.
\end{equation}

This is the leading term when the flow varies along the interface only over lengths large compared with $L_0$, with the substrate thickness $H$ and with $Hk/k_s$ (where $k_s$ is the substrate conductivity), the temperature changes little across the layer, and phonon mean free paths are short compared with $L_0$. Relaxing each condition gives a correction:
\begin{itemize}
\item For flow varying sideways as $\cos gx$, a slab of thickness $L_0$ adds, at the place where it is inserted, the resistance $R(1-\rho^2)(1-\rho gL_0+\dots)$ instead of $R$. This is an expansion in small $gL_0$ at fixed $\rho$. The number $\rho$, defined below, compares GaN with the substrate, and it must be small too if the slab is to add $R$.
\item For $k\propto T^{-m}$, the drop across the slab is $qR\,[1+mqR/(2T_c)+\dots]$, where $q$ is the flux, $T_c$ is the cold-face temperature and $k$ in (\ref{eq:main}) is taken at $T_c$.
\item If a fraction $f$ of the conductivity belongs to phonons of mean free path $\Lambda$, the equivalent thickness is $L_0-\tfrac34 f\Lambda+\dots$, within the slab model used below.
\end{itemize}

\section{Leading order: uniform flow}

Let heat flow along $z$, with flux $q$ in $\mathrm{W/m^2}$. In the steady state, with no heat generated between two planes, the same power enters and leaves the region between them, so $q$ is the same at every depth. The interface resistance is defined by its temperature jump,
\begin{equation}
\Delta T_{\rm int}=qR .
\end{equation}
In a layer of constant conductivity, Fourier's law $q=-k\,dT/dz$ makes the temperature linear, and the drop over thickness $L$ is
\begin{equation}
\Delta T_{\rm layer}=\frac{qL}{k}.
\end{equation}
Setting the drops equal gives $qR=qL/k$. The flux cancels, leaving $L=Rk$. The units agree: $(\mathrm{m^2\,K/W})(\mathrm{W/(m\,K)})=\mathrm{m}$.

The length $L_0$ is a way of expressing a resistance. It is not the thickness of any material at the interface, and it changes if another conductor is used for the comparison. It is also proportional to $R$: a rough range of 10 to 50 $\mathrm{m^2\,K/GW}$ gives 1.5 to 7.5 $\mu$m of GaN.

\section{Worked example: a transistor on SiC}

Take a GaN radio-frequency transistor with a GaN film of thickness $t=1.5\ \mu$m on SiC of thickness $H=100\ \mu$m and conductivity $k_s=400\ \mathrm{W/(m\,K)}$. Gate fingers repeat with pitch $p=30\ \mu$m, and each dissipates $P'=5$ W per mm of its width. The bottom of the SiC is held at fixed temperature, so all rises below exclude the package.

Spreading the power evenly over the pitch gives the average flux
\begin{equation}
\bar q=\frac{P'}{p}=\frac{5000\ \mathrm{W/m}}{30\times10^{-6}\ \mathrm{m}}
=1.667\times10^{8}\ \mathrm{W/m^2}=16.67\ \mathrm{kW/cm^2}.
\end{equation}
The same flux crosses each part of the stack, so the drops add and the resistances add:
\begin{equation}
\frac{t}{k}+R+\frac{H}{k_s}=10+20+250=280\ \mathrm{m^2\,K/GW}.
\end{equation}
Multiplication by $\bar q$ gives drops of 1.67 K in the GaN, 3.33 K at the interface and 41.67 K in the SiC, or 46.67 K in all. The interface resists twice as much as the GaN film above it, yet it accounts for only 7.1\% of the one-dimensional total, because the SiC is thick.

As a test, the heat equation was solved on a grid for this stack with the interface, and then with extra GaN in its place. Under uniform heating the two top temperatures agree when the extra GaN is 3.0000 $\mu$m thick.

\section{First correction for sideways variation}

\subsection{The response of one layer}

A transistor heats a narrow strip, so the flux is not uniform. Let $x$ run across the gate fingers, let $z$ point downward, and let $\theta$ be the temperature rise above the fixed bottom. Consider one component $\theta=\Theta(z)\cos gx$. With constant, isotropic conductivity the steady heat equation is $\partial_x^2\theta+\partial_z^2\theta=0$, so $\Theta''=g^2\Theta$.

For each component, define the impedance $Z$ as the amplitude of $\theta$ divided by the amplitude of the downward flux. Suppose a layer of thickness $d$ rests on material of impedance $Z$. With $s$ the height above the bottom of the layer,
\begin{equation}
\Theta=A\cosh gs+B\sinh gs .
\end{equation}
Since $s$ increases upward, the downward flux is
\begin{equation}
+k\frac{d\Theta}{ds}=kg\,(A\sinh gs+B\cosh gs).
\end{equation}
At $s=0$ the rise is $A$ and the flux is $kgB$, so $A=ZkgB$. At $s=d$, dividing rise by flux and cancelling $B\cosh gd$ gives
\begin{equation}
Z_{\rm top}=\frac{Z+\tanh(gd)/(kg)}{1+kgZ\tanh(gd)} .
\label{eq:layer}
\end{equation}
The SiC has zero impedance below it, so its own impedance is
\begin{equation}
Z_s=\frac{\tanh gH}{k_sg}.
\end{equation}
An interface passes the flux unchanged and adds a jump, so it replaces $Z_s$ by $Z_s+R$.

\subsection{Slab against interface}

Now replace the interface by a GaN slab of thickness $L_0=Rk$, and define
\begin{equation}
\xi=gL_0,\qquad \rho=kgZ_s=\frac{k}{k_s}\tanh gH .
\end{equation}
From (\ref{eq:layer}) with $d=L_0$ and $Z=Z_s$, the resistance added by the slab is
\begin{align}
\Delta Z&=\frac{Z_s+\tanh\xi/(kg)}{1+\rho\tanh\xi}-Z_s\nonumber\\
&=\frac{\tanh\xi/(kg)-\rho Z_s\tanh\xi}{1+\rho\tanh\xi}\nonumber\\
&=\frac{\tanh\xi}{kg}\,\frac{1-\rho^2}{1+\rho\tanh\xi}.
\end{align}
The last line uses $Z_s=\rho/(kg)$. Since $1/(kg)=L_0/(k\xi)=R/\xi$,
\begin{equation}
\frac{\Delta Z}{R}=(1-\rho^2)\,\frac{\tanh\xi}{\xi}\,\frac{1}{1+\rho\tanh\xi}.
\label{eq:full}
\end{equation}
For small $\xi$ at fixed $\rho$, $\tanh\xi/\xi=1-\xi^2/3+\dots$ and $1/(1+\rho\tanh\xi)=1-\rho\xi+O(\xi^2)$. Therefore
\begin{equation}
\frac{\Delta Z}{R}=(1-\rho^2)\left[1-\rho\xi+O(\xi^2)\right].
\label{eq:corr}
\end{equation}

Two limits show what this means. If the flow varies over lengths much greater than both $L_0$ and $H$, then $gH\to0$, $\rho\to0$ and $\Delta Z\to R$, the one-dimensional result. Here $\rho\simeq(k/k_s)gH$ is proportional to $g$, as $\xi$ is, so the first correction contains every term of second order in $g$: expanding (\ref{eq:full}) gives $\Delta Z/R=1-\rho^2-\rho\xi-\xi^2/3+\dots$. If it varies over lengths much greater than $L_0$ but much smaller than $H$, then $\rho\to k/k_s$ and
\begin{equation}
\frac{\Delta Z}{R}\to1-\left(\frac{k}{k_s}\right)^2=1-(0.375)^2=0.86 .
\end{equation}
A thin slab is therefore not enough for the equivalence: $\rho$ must also be small, which requires a substrate that is thin compared with the sideways scale or that conducts much better than GaN. The slab can carry heat sideways, which the ideal interface cannot do.

The slowest component in the example has $g=2\pi/p=0.209\ \mu\mathrm{m}^{-1}$. Then $\xi=0.628$, $gH=20.9$ and $\rho=0.375$. The leading factor is 0.86, the corrected form (\ref{eq:corr}) gives $0.859(1-0.236)=0.66$, and the full expression (\ref{eq:full}) gives 0.63. The first correction brings the estimate within about 4\% of the full value for this component. For components with larger $g$, $\xi$ is no longer small and (\ref{eq:full}) is needed.

If the substrate conducts worse than GaN and $gH$ is large enough to make $\rho>1$, then (\ref{eq:full}) is negative. The inserted GaN then lowers the impedance of that component, because it spreads heat better than the material beneath it. No positive interface resistance does this.

\subsection{Why a slab of constant conductivity never impedes a component more}

Since $\tanh\xi\le\xi$, the numerator of (\ref{eq:layer}) for the slab is at most $Z_s+L_0/k=Z_s+R$, while its denominator is at least 1. The slab therefore gives an impedance no larger than that with the interface.

The GaN film above preserves this order. Put $a=\tanh(gt)/(kg)$ and $b=kg\tanh(gt)$. The impedance at the surface is $(Z+a)/(1+bZ)$, whose derivative is
\begin{equation}
\frac{d}{dZ}\,\frac{Z+a}{1+bZ}=\frac{1-ab}{(1+bZ)^2}
=\frac{1-\tanh^2(gt)}{(1+bZ)^2}>0 .
\label{eq:mono}
\end{equation}
A larger impedance below the film thus means a larger one at the surface.

\subsection{The heated strip}

Let the heat enter uniformly over strips of width $w$, repeated with pitch $p$. With $g_n=2\pi n/p$, the cosine coefficient of the flux is
\begin{equation}
\frac{2}{p}\int_{-w/2}^{w/2}\frac{P'}{w}\cos g_nx\,dx
=2\bar q\,s_n,\qquad
s_n=\frac{\sin(g_nw/2)}{g_nw/2}.
\end{equation}
The average of $\cos g_nx$ over the strip is also $s_n$. The mean rise over the strip is therefore
\begin{equation}
\Delta T=\bar q\left[Z_0+2\sum_{n=1}^{\infty}s_n^2Z_n\right],
\label{eq:sum}
\end{equation}
where $Z_n$ is the surface impedance of component $n$ and $Z_0$ is the one-dimensional resistance.

By (\ref{eq:mono}), the interface raises every $Z_n$. A narrow strip therefore feels more than the one-dimensional jump $\bar qR$. When $w=p$, all $s_n$ with $n\ge1$ vanish and the one-dimensional result returns.

For $w=0.5\ \mu$m the series gives a rise of 77.06 K without interface resistance, 88.17 K with it, and 85.03 K with the 3 $\mu$m slab instead. A two-dimensional finite-volume solution gives 77.09, 88.20 and 85.07 K, as a test of the series. With power, pitch and layers held fixed, the added rises are:
\begin{center}
\begin{tabular}{ccc}
Strip width ($\mu$m) & Interface adds (K) & Slab adds (K)\\
0.5 & 11.11 & 7.98\\
5 & 8.93 & 6.83\\
20 & 4.14 & 3.86\\
30 & 3.33 & 3.33
\end{tabular}
\end{center}
For the narrowest strip the interface costs 3.3 times its one-dimensional drop, and the slab reproduces 72\% of that cost. Matching the interface would take 5.04 $\mu$m of GaN. The estimate of 3 $\mu$m describes uniform flow and is too small for this local heating. The matching thickness depends strongly on the film: it is 3.8 $\mu$m for $t=3\ \mu$m, 6.4 $\mu$m for $t=1\ \mu$m and 11 $\mu$m for $t=0.5\ \mu$m. The ordering of slab and interface holds for each component and for the mean over the strip, whose weights $s_n^2$ are never negative, but not at every point of the surface: midway between the 0.5 $\mu$m strips the rise is 40.6 K with the slab and 39.8 K with the interface, because the slab spreads heat there.

\section{First correction for hot GaN}

Phonon scattering lowers the conductivity of GaN as it warms. A rough law is $k(T)=k_{300}(300\ \mathrm K/T)^m$ with $m=1.4$. At 425 K it gives 92.1 $\mathrm{W/(m\,K)}$. With $R$ held fixed,
\begin{equation}
L=Rk(425\ \mathrm K)=(20\times10^{-9})(92.1)\ \mathrm m=1.84\ \mu\mathrm m .
\end{equation}
The interface has not improved; the GaN used as the measure has become more resistive.

This uses one conductivity for the whole layer. To find the error, let the cold face be at $T_c$, set $k_c=k(T_c)$ and $L=Rk_c$, and write $u=T-T_c$. Integrating Fourier's law from the cold face to the hot face gives
\begin{equation}
qL=\int_0^{\Delta T}k\,du
=k_c\int_0^{\Delta T}\left(1-\frac{mu}{T_c}+\dots\right)du
=k_c\left(\Delta T-\frac{m\,\Delta T^2}{2T_c}+\dots\right).
\end{equation}
Dividing by $k_c$ gives $qR=\Delta T-m\Delta T^2/(2T_c)+\dots$. In the small second term $\Delta T$ may be replaced by $qR$, so
\begin{equation}
\Delta T=qR\left[1+\frac{m\,qR}{2T_c}+\dots\right].
\end{equation}
With $qR=3.333$ K and $T_c=425$ K, the correction is $1.4(3.333)/850=0.0055$, which gives 3.352 K. Numerical integration with varying $k$ also gives 3.352 K. The choice of operating temperature matters greatly; the variation of temperature within the layer hardly matters at this average flux. Directly under the 0.5 $\mu$m strip the flux through the interface is about 4.7 times the average, and at that flux the correction is about 2.6\%. In the example the top of the SiC rises only about 46 K under the strip, so a cold face at 425 K presumes a base well above room temperature.

\section{First correction for long phonon paths}

Fourier's law assumes that phonons scatter many times within the layer. Consider a group with mean free path $\Lambda$ in a slab whose walls absorb every arriving phonon and emit at the wall temperature. Assume that the other phonons fix a linear temperature $T=T_0-Gz$. Let $\phi$ be the population of the group expressed as a temperature, and $\mu>0$ the cosine of the angle to the $z$ axis. Relaxation toward the local temperature gives
\begin{equation}
\Lambda\mu\frac{d\phi}{dz}=T-\phi,\qquad \phi(0)=T_0 .
\end{equation}
The solution is
\begin{equation}
\phi_+=T+G\Lambda\mu\left(1-e^{-z/(\Lambda\mu)}\right).
\end{equation}
Substitution confirms it: both sides of the equation equal $-G\Lambda\mu(1-e^{-z/(\Lambda\mu)})$. For phonons travelling the other way,
\begin{equation}
\phi_-=T-G\Lambda\mu\left(1-e^{-(L-z)/(\Lambda\mu)}\right).
\end{equation}
The flux is proportional to $\int_0^1\mu(\phi_+-\phi_-)\,d\mu$. Far from walls the exponentials vanish and this integral is $2G\Lambda/3$. In the slab, each exponential averaged over $z$ is $(\Lambda\mu/L)(1-e^{-L/(\Lambda\mu)})$. The ratio of average flux to bulk flux is
\begin{equation}
S=1-\frac{3\Lambda}{L}\int_0^1\mu^3\left(1-e^{-L/(\Lambda\mu)}\right)d\mu
\simeq1-\frac{3\Lambda}{4L}\quad(L\gg\Lambda).
\end{equation}
If this group carries a fraction $f$ of the bulk conductivity, the layer has $k_{\rm eff}=k(1-f+fS)\simeq k[1-3f\Lambda/(4L)]$. The condition $L=Rk_{\rm eff}$ becomes
\begin{equation}
L=L_0\left(1-\frac{3f\Lambda}{4L}\right)\simeq L_0-\frac34f\Lambda ,
\end{equation}
where $L$ in the small term has been replaced by $L_0$.

Here $k$ stands for the bulk conductivity; a value measured on a thin film may already contain this reduction, which must not be counted twice. Take the rough values $f=0.5$ and $\Lambda=1\ \mu$m. The first correction gives $3.00-0.375=2.6\ \mu$m, and the full expression for $S$ gives 2.58 $\mu$m. This sizes the effect. The assumed linear temperature does not keep the total flux the same at every depth, which is why its average was used, and the coefficient $\tfrac34$ depends on that approximation. If the flux is required to be uniform in the same two-group model, the thick-slab coefficient is $\tfrac34$ only for small $f$; it is about 0.87 at $f=0.5$ and 1.1 at $f=0.9$, while the thickness in this example moves only from 2.58 to 2.57 $\mu$m. A full calculation would include the whole range of mean free paths and would find the temperature profile from the condition of uniform flux.

\section{Changes in time}

The ideal interface stores no heat, but a slab does. Let the base of the slab be held at fixed temperature and let a flux $q$ be switched on at its top. The final rise is $q(L_0-z)/k$, with $z$ measured from the top. The part still missing is a sum of $\cos\kappa_nz$ with $\kappa_n=n\pi/(2L_0)$ and $n$ odd, which have zero slope at the top and vanish at the base. Their initial coefficients are
\begin{equation}
\frac{2}{L_0}\int_0^{L_0}\frac qk(L_0-z)\cos\kappa_nz\,dz
=\frac{2q}{kL_0\kappa_n^2}=\frac{qL_0}{k}\,\frac{8}{n^2\pi^2}.
\end{equation}
With heat capacity $C$ per volume, the equation $C\,\partial_t\theta=k\,\partial_z^2\theta$ makes each term decay as $e^{-k\kappa_n^2t/C}$. With $\tau=L_0^2C/k$, the fraction of the final surface rise reached at time $t$ is
\begin{equation}
1-\sum_{n\ \rm odd}\frac{8}{n^2\pi^2}\,e^{-n^2\pi^2t/(4\tau)} .
\end{equation}
For $C=2.6\ \mathrm{MJ/(m^3\,K)}$, $\tau=156$ ns, and 93.1\% is reached at $t=\tau$. With its base at fixed temperature, the slab matches the interface only for changes much slower than this.

On a thick substrate the condition is stricter. Until the substrate has settled, the temperature under the slab keeps rising, and the slab takes up heat in following it, which the ideal interface does not. Changes must then also be slow compared with the time heat needs to cross the substrate, roughly $H^2C_s/k_s$. For the SiC of the example, with a rough heat capacity $C_s=2.2\ \mathrm{MJ/(m^3\,K)}$, this is 55 $\mu$s. A substrate that conducts much worse than GaN can require changes slower still, because its temperature then varies more and the slab takes up more heat in following it.

\section{The estimate beside a real device}

The layer thicknesses, pitch, power and conductivities are rough typical values for GaN transistors on SiC, and the chosen $R$ lies inside the rough range given above. Real devices depart from uniform flow and from room temperature. Taken one at a time, the narrow heat source moves the equivalent thickness from 3.0 to 5.0 $\mu$m, operation at 425 K moves it to 1.8 $\mu$m, and the assumed long phonon paths move it to 2.6 $\mu$m. These shifts have not been combined, and they need not add. The strip calculation also keeps both conductivities constant and isotropic, leaves out the package, and uses Fourier's law although the strip is narrower than the 1 $\mu$m phonon path assumed above. Such long paths tend to make a narrow heat source hotter than Fourier's law predicts. The 88 K is therefore a rise within this model and not a prediction of channel temperature. In this example, at fixed $R$, each of these separately corrected thicknesses lies within a factor of two of 3 $\mu$m. This bound belongs to the 1.5 $\mu$m film: with a film of 1 $\mu$m or thinner the narrow source alone exceeds it. Other geometries or combined effects could also shift it further. The numerical check contains the values used, except the heat capacity of SiC.

\section*{Calculated quantities}
\begin{verbatim}
Interface resistance R: 20 m^2 K/GW
GaN conductivity at 300 K: 150 W/(m K)
Equivalent GaN thickness R*k: 3.00 um
Thickness matched numerically: 3.0000 um
Thickness for R = 10 m^2 K/GW: 1.5 um
Thickness for R = 50 m^2 K/GW: 7.5 um
GaN film thickness: 1.5 um
SiC thickness: 100 um
SiC conductivity: 400 W/(m K)
Gate pitch: 30 um
Power per gate width: 5.0 W/mm
Average heat flux: 16.67 kW/cm^2
GaN film resistance: 10.0 m^2 K/GW
SiC resistance: 250.0 m^2 K/GW
Total 1D resistance: 280.0 m^2 K/GW
1D drop in GaN film: 1.67 K
1D drop at interface: 3.33 K
1D drop in SiC: 41.67 K
1D total rise: 46.67 K
Interface share of 1D total: 7.1 %
Hot GaN temperature: 425 K
Hot GaN conductivity: 92.1 W/(m K)
Equivalent thickness when hot: 1.84 um
Drop over that layer, k varying: 3.352 K
Narrow source width: 0.5 um
Narrow source rise, no interface resistance: 77.06 K
Narrow source rise, with R: 88.17 K
Narrow source rise, with GaN slab instead: 85.03 K
Same three from grid: 77.09, 88.20, 85.07 K
Slab matching R for narrow source: 5.04 um
Source 0.5 um: R adds 11.11 K, slab adds 7.98 K
Source 5.0 um: R adds 8.93 K, slab adds 6.83 K
Source 20.0 um: R adds 4.14 K, slab adds 3.86 K
Source 30.0 um: R adds 3.33 K, slab adds 3.33 K
Long phonon mean free path: 1.0 um
Share of conductivity in long paths: 50 %
Suppression factor S in equivalent layer: 0.757
Reduced conductivity of that layer: 131.8 W/(m K)
Equivalent thickness with long paths: 2.58 um
GaN heat capacity: 2.6 MJ/(m^3 K)
Slab response time L^2 C/k: 156 ns
Fraction of final rise at that time: 93.1 %
\end{verbatim}
